First- and second-neighbour EXAFS distances in a strained (001) zincblende film

**Question**

I am analysing K-edge EXAFS from a thin zincblende film grown coherently on a (001) substrate. The film is squeezed in the plane and stretched along the normal, so I expected the four nearest-neighbour bonds to need more than one distance. I was told instead that, for affine strain, all four change equally by one third of the trace of the strain tensor, while the second-neighbour distances split into two groups.

How do I show this? Is "one third of the trace" exact? Am I allowed to move the atoms affinely when there are two sublattices that could slide against each other? And would I see the second-shell splitting in a film such as InAs between InP?

**Answer**

The statement holds if "change" means fractional change and the trace law is read to first order in strain. The equality of the four bonds is stronger: it survives at finite strain, provided there is no shear along the cube axes.

**Length change of any neighbour vector**

Take x, y, z along the cube axes, with z normal to the film. Extension is positive, and strain is measured from the unstrained film crystal:

ε_xx = ε_yy = p,  ε_zz = q,  ε_xy = ε_yz = ε_zx = 0.

An affine deformation takes a neighbour vector r = r n, with n a unit vector, into r′ = (1 + ε)r. Since ε is symmetric,

r′² = r² n·(1 + ε)²·n = r²(1 + 2A + B),

A = n·ε·n,  B = n·ε²·n.

A is of first order and B of second. Using √(1 + x) = 1 + x/2 − x²/8 + … with x = 2A + B, and keeping second order, where x² becomes 4A²,

r′/r − 1 = A + B/2 − A²/2 = A + (B − A²)/2.

**First shell**

From an atom of one sublattice the nearest neighbours lie at

(a/4)(1, 1, 1), (a/4)(1, −1, −1), (a/4)(−1, 1, −1), (a/4)(−1, −1, 1),

where a is the cubic lattice parameter. From the other sublattice all signs are reversed. For every bond n_x² = n_y² = n_z² = 1/3, and with a diagonal strain only these squares enter. Hence

r₁′ = (a/4)√[2(1 + p)² + (1 + q)²]

for all four bonds, with no expansion. The bonds rotate, but their lengths stay equal. For small strain,

A = (2p + q)/3 = tr ε/3,  B = (2p² + q²)/3,

B − A² = [6p² + 3q² − (4p² + 4pq + q²)]/9 = 2(p² − 2pq + q²)/9 = 2(p − q)²/9,

so that

δr₁/r₁ = (2p + q)/3 + (p − q)²/9 + third order.

This answers your question about exactness: the second term is a correction to the trace law, common to all four bonds.

To first order tr ε is the fractional volume change. The first shell therefore senses the volume and is blind, at this order, to the tetragonal distortion. Two limits show this. For p = q every distance scales by 1 + p and the correction vanishes. For a distortion with zero trace, q = −2p, the first-order change vanishes and the bonds lengthen by (3p)²/9 = p².

The absence of shear matters. A component ε_xy adds 2n_x n_y ε_xy to A, and n_x n_y is +1/3 for two bonds and −1/3 for the other two. Affine motion would then split the shell by ±(2/3)ε_xy.

**May the sublattices slide?**

In general a strain can be accompanied by a relative displacement u of the two sublattices. Here symmetry forbids it. In the unstrained crystal, twofold axes along x, y and z pass through each atom; the rotation about z, for example, exchanges (1, 1, 1) with (−1, −1, 1). A diagonal strain preserves all three axes. If the relaxed state shares the symmetry of the strained lattice, meaning that there is no spontaneous symmetry breaking, then u must be unchanged by each rotation. The rotation about z turns (u_x, u_y, u_z) into (−u_x, −u_y, u_z), so u_x = u_y = 0. The rotation about x then gives u_z = 0.

With ε_xy present, the axes along x and y are lost and u_z is allowed. I compared the two cases in a Keating force field, which has one bond-stretching and one bond-bending constant, here set by the elastic constants C11 = 83 GPa and C12 = 45 GPa. For the film strain used below, minimizing the energy from a displaced starting point returned |u| below 10⁻⁶ a. For ε_xy = 1 % the same model gave |u_z| = 0.021 Å, and the bonds changed by −0.19 % and +0.20 %, instead of the affine −0.67 % and +0.67 %.

**Second shell**

The twelve second neighbours are of the same species as the central atom and lie on its own sublattice, so a uniform u would not alter their distances. They sit at r₂ = a/√2, in two kinds of direction.

Four lie in the plane, at (a/2)(±1, ±1, 0). Both components are multiplied by 1 + p, so

δr₂/r₂ = p

without approximation.

Eight lie out of the plane, at (a/2)(±1, 0, ±1) and (a/2)(0, ±1, ±1). Here half of n² belongs to an in-plane axis and half to z:

A = (p + q)/2,  B = (p² + q²)/2,

B − A² = [2p² + 2q² − (p² + 2pq + q²)]/4 = (p − q)²/4,

δr₂/r₂ = (p + q)/2 + (p − q)²/8 + third order.

The first-order separation, out-of-plane minus in-plane, is

ΔR = r₂[(p + q)/2 − p] = r₂(q − p)/2.

It vanishes for p = q. If all three strains along the cube axes differed, the second shell would form three groups of four, while the first shell would still have one distance.

The average over all twelve neighbours is

[4p + 8(p + q)/2]/12 = (8p + 4q)/12 = (2p + q)/3.

So the mean second-shell distance, with equal weight for all neighbours, follows the trace law again to first order. A fit with one distance returns this mean only if the k range is short enough for the waves from the two groups to stay nearly in phase. Over a longer range the fitted distance moves towards the larger group, and the splitting also appears as extra variance.

**Coherent film with a free normal stress**

The substrate fixes p = a_sub/a_film − 1. If no stress acts along the normal, linear elasticity gives

0 = σ_zz = C11 q + C12(p + p),  so  q = −2(C12/C11)p.

Inserting this in the trace law,

δr₁/r₁ = (2p/3)(1 − C12/C11).

A stable cubic crystal has C11 > C12, so to first order the bonds shorten in a compressed film. For C12 > 0, as here, the film expands along the normal. This compensates part of the in-plane compression and keeps the fractional shortening below 2|p|/3. In contrast, q − p = −p(1 + 2C12/C11): the same normal expansion enlarges the second-shell splitting.

**Numbers for InAs between InP**

I use rough typical values: a_film = 6.06 Å, a_sub = 5.87 Å and the elastic constants above. Then

p = 5.87/6.06 − 1 = −3.135 %,

q = −2(45/83)(−3.135 %) = 3.400 %,

tr ε/3 = −0.957 %.

The unstrained bond is √3 a/4 = 2.624 Å. The trace law gives a shift of −0.0251 Å. The second-order term is +0.0475 %, and the full geometry gives −0.909 %, or **−0.0239 Å**. The trace law thus overestimates the shortening by about 5 % of its value. In a film with both p and q reversed in sign, the correction would keep its sign and add to the lengthening.

The unstrained second-neighbour distance is 4.285 Å. It becomes

- in-plane, 4 neighbours: 4.151 Å, a shift of −0.134 Å;
- out-of-plane, 8 neighbours: 4.293 Å, a shift of +0.008 Å.

The separation is **0.142 Å** (0.0142 nm), about six times the first-shell shift. In the out-of-plane group p and q nearly cancel, leaving (p + q)/2 = 0.132 %. The second-order term, 0.053 %, is then no longer a small correction to that shift, although it hardly matters for the separation: the first-order value is 0.140 Å.

If you invert the first-shell result with the linear law, taking p from the substrate, you get

q = 3(δr₁/r₁) − 2p = 3(−0.909 %) + 6.270 % = 3.54 %,

against the 3.40 % put in. Use the square-root formula for r₁′ at strains of this size.

**What polarization does**

For K-edge single scattering in the dipole approximation, each neighbour carries a weight 3(n·E)², with E the unit polarization vector. Let E make an angle Θ with the film normal. Summing over signs removes the cross terms:

W_in = 3·2(E_x² + E_y²) = 6 sin²Θ,

W_out = 3[2(E_x² + E_z²) + 2(E_y² + E_z²)] = 6 sin²Θ + 12 cos²Θ.

These are the weights for unstrained directions, and they add up to 12. A single fitted distance, taken as the weighted mean, has these first-order strains:

- E along the normal, weights 0:12: (p + q)/2;
- E in the plane, weights 6:6: [p + (p + q)/2]/2 = (3p + q)/4;
- sin²Θ = 2/3, weights 4:8: (2p + q)/3.

With the strained positions and directions, the means weighted with W are shifted by +0.008 Å, −0.066 Å and −0.039 Å. Weighting with W/R², as the signal does, changes the last two to −0.068 Å and −0.042 Å; which pair a fit approaches depends on whether it corrects for the 1/R² factor. The second-shell distance therefore appears to depend on polarization, whereas the first-shell distance does not, because all its bonds are equal. Comparing the first two orientations is a direct way to detect the distortion. The values above are weighted means; a one-distance fit whose k range approaches the beat minimum described next can deviate from them, so a fit with two distances, with the neighbour weights held fixed at the values for the actual film thickness and a common variance, is safer there.

The two groups also beat. If they share the same scattering phase and damping, their summed amplitude obeys

|S|² = w_in² + w_out² + 2w_in w_out cos(2kΔR),

where k is the photoelectron wave number and w = W/R² includes the spherical-wave fall-off. The first minimum is at 2kΔR = π:

k = π/(2 × 0.1423 Å) = 11.04 Å⁻¹.

With E in the plane the amplitude falls there to 0.07 of its value at k = 0, without thermal damping. It does not reach zero because the longer, tilted vectors have slightly smaller weights. At sin²Θ = 2/3 it falls to 0.30, near the value (8 − 4)/12 = 1/3 from the neighbour numbers alone. With E along the normal one group is silent and there is no beat.

**Would a real film show it?**

The estimates here are for the As K edge; at the In K edge the In atoms of the surrounding InP would contribute as well. Thermal motion decides much of the answer. It multiplies the signal by exp(−2k²σ²), where σ² is the variance of the neighbour distance. An Einstein model with a rough pair temperature of 140 K gives σ² = 0.0046 Å² at 20 K and 0.0202 Å² at 300 K. At the beat minimum the factors are 0.32 and 0.007. In this model the region around the minimum survives in a cold sample and is almost extinguished at room temperature. The factors are sensitive to the assumed variance: phonons of the Keating force field, whose transverse acoustic modes are too stiff, give 0.0029 Å² and 0.0102 Å², and factors of 0.49 and 0.08. Static disorder would reduce the signal further.

The chosen misfit of about 3 % is typical of InAs on InP, and during growth, before it is capped, such a film stays flat and coherent only up to roughly 2 nm; islands can form earlier, depending on growth. I therefore took six As planes, 18.8 Å thick, which is already near that limit. Several assumptions are then strained:

- **Interfaces.** Each outer As plane loses four out-of-plane As neighbours per atom, so the mean number is 8 − 8/6 = 6.67 instead of 8; the missing ones are replaced by P atoms. The beat depths and mean shifts above are for the full count. With the out-of-plane weight reduced by 1/6 and only As scatterers counted, the depths become 0.16 (E in the plane) and 0.22 (sin²Θ = 2/3), and the mean shifts −0.072 Å and −0.045 Å. The interfaces also remove the twofold axes along x and y for all atoms outside the middle plane of the film. A local u_z is then allowed, which would change bond lengths by ±u_z/√3. I have not calculated its size.
- **Elasticity at finite strain.** The Keating model gives q = 3.29 % at the same p, which shortens the bond by a further 0.001 Å. This shift comes only from the strain measure. With u = 0 the Keating energy is quadratic in the Lagrangian strain η = ε + ε²/2, so the model obeys η_zz = −2(C12/C11)η_xx and has C111 = C112 = C123 = 0. The third-order constants of real InAs enter at the same order and can change the size and the sign of this correction.
- **Temperature.** With a constant expansion coefficient of 4.5 × 10⁻⁶ K⁻¹, cooling from 300 K to 20 K shortens the bond by 0.0033 Å; this is an overestimate, because the coefficient falls on cooling. Vibration perpendicular to the bond, with a rough room-temperature variance of 0.02 Å², lengthens the mean distance by 0.0038 Å. Each is about 15 % of the strain shift. To leading order they cancel against bulk InAs measured at the same temperature, if film and substrate expand alike and the vibrations are similar.
- **Relaxation.** If dislocations or islands relieve half the misfit, and the remaining strain is still uniform and biaxial, p, q, the first-shell shift and the second-shell separation all halve to first order.

The argument is for a perfect binary crystal. In an alloy such as InGaAs the individual bonds do not follow the mean lattice affinely, so the equality of the four distances cannot be carried over to them. The numerical output below lists the values for the InAs example.

Numbers as computed

```
film, substrate lattice parameter: 6.06, 5.87 angstrom
C11, C12: 83, 45 GPa
in-plane strain p: -3.135 %
normal strain q: 3.400 %
strain trace: -2.871 %
one third of trace: -0.957 %
R1 bulk, film: 2.6241, 2.6002 angstrom
R1 shift, first order: -0.0251 angstrom
R1 shift, exact geometry: -0.0239 angstrom
R1 fractional change, exact: -0.909 %
second-order term (p-q)^2/9: 0.0475 %
R2 bulk: 4.2851 angstrom
R2 in-plane (4), out-of-plane (8): 4.1507, 4.2930 angstrom
R2 in-plane shift: -0.1344 angstrom
R2 out-of-plane shift, first order: 0.0057 angstrom
R2 out-of-plane shift, exact: 0.0079 angstrom
R2 out-of-plane strain (p+q)/2: 0.132 %
second-order term (p-q)^2/8: 0.0534 %
R2 separation, first order: 0.1400 angstrom
R2 separation, exact: 0.1423 angstrom
E in-plane: weights in, out: 6.00, 6.00
E in-plane: mean R2 shift: -0.0656 angstrom
E in-plane: least relative amplitude: 0.067
E normal: weights in, out: 0.00, 12.00
E normal: mean R2 shift: 0.0079 angstrom
E normal: least relative amplitude: 1.000
E magic: weights in, out: 4.00, 8.00
E magic: mean R2 shift: -0.0395 angstrom
E magic: least relative amplitude: 0.303
beat minimum pi/(2 dR): 11.04 1/angstrom
beat minimum from neighbour sum: 11.04 1/angstrom
Keating film: largest |u|/a below 1e-6: True
Keating normal strain at this p: 3.292 %
R1 change from Keating normal strain: -0.0010 angstrom
shear control, strain xy: 1.0 %
shear, affine bond changes: -0.666, 0.668 %
shear, relaxed bond changes: -0.192, 0.204 %
shear, sublattice displacement |u_z|: 0.0213 angstrom
As planes, film thickness: 6, 18.8 angstrom
mean out-of-plane As neighbours in film: 6.67
Einstein temperature: 140 K
20 K: R2 variance 0.0046 angstrom^2, damping 0.3233
300 K: R2 variance 0.0202 angstrom^2, damping 0.0073
thermal expansion coefficient: 4.5e-06 1/K
R1 contraction 300 to 20 K, constant coefficient: 0.0033 angstrom
perpendicular variance, rough 300 K: 0.020 angstrom^2
R1 lengthening by perpendicular vibration: 0.0038 angstrom
```
